# Size, placement and ellipticity of a rough contact hole

## Problem

A contact hole is meant to print as a circle of radius $R=12.0$ nm. Its edge is measured at one height in the resist, along eight rays from the design centre. The angle $\theta$ runs anticlockwise from the $x$ axis, and $\delta=r-R$ is the radial deviation. The radii are chosen model data.

| $\theta$ (deg) | $r$ (nm) | $\delta$ (nm) |
|---|---|---|
| 0 | 13.8 | +1.8 |
| 45 | 12.3 | +0.3 |
| 90 | 12.4 | +0.4 |
| 135 | 12.6 | +0.6 |
| 180 | 12.2 | +0.2 |
| 225 | 11.5 | −0.5 |
| 270 | 11.6 | −0.4 |
| 315 | 12.8 | +0.8 |

Assume that each ray meets the edge once, and write

$$r(\theta)=R+a_0+\sum_{n\ge1}\left(a_n\cos n\theta+b_n\sin n\theta\right).$$

(a) Find the amplitudes of modes 0, 1 and 2, taking modes above 4 to be absent.

(b) To first order in the amplitudes, what does each of these modes do to the circle?

(c) Do modes with $n\ge3$ alter the area, the centroid or the second moments at that order?

(d) Describe this hole, and find how far the first-order description is wrong.

## First estimate by scaling

The roughness has one typical size, the root-mean-square deviation $\varepsilon$. The squares of the eight deviations add up to 4.94 nm², so

$$\varepsilon=\sqrt{4.94/8}\ \text{nm}\approx0.8\ \text{nm}.$$

The only other length is $R$. If the geometry depends smoothly on the roughness, a length that describes a change of the hole is a number of order one times $\varepsilon$, and its first correction is of order $\varepsilon^2/R$:

$$\varepsilon\approx0.8\ \text{nm},\qquad \frac{\varepsilon^2}{R}\approx\frac{0.64}{12}\ \text{nm}\approx0.05\ \text{nm}.$$

Changes of radius, position and shape should therefore be several tenths of a nanometre, with errors of several hundredths. If all the roughness were a uniform growth, the area would change by $2\pi R\varepsilon\approx60$ nm². Scaling cannot say how the roughness is shared between these changes. That takes the angular dependence.

## Solution

### Extracting the amplitudes

Combine each pair of amplitudes into $C_n=a_n+ib_n$, with magnitude $c_n=|C_n|$. Since $a_n\cos n\theta+b_n\sin n\theta$ is the real part of $C_ne^{-in\theta}$,

$$\delta(\theta)=a_0+\frac12\sum_{m\ge1}\left(C_me^{-im\theta}+C_m^*e^{im\theta}\right).$$

Multiply by $e^{in\theta}$ with $n\ge1$ and integrate over a full turn. Every exponential integrates to zero except the one whose exponent vanishes, which is the first term with $m=n$. It gives $\frac12C_n\cdot2\pi$, so

$$\int_0^{2\pi}\delta\,e^{in\theta}d\theta=\pi C_n. \tag{1}$$

For $N$ equally spaced angles $\theta_k=2\pi k/N$, the sum $\sum_ke^{ip\theta_k}$ is a geometric series. It equals $N$ if $p$ is a multiple of $N$, and zero otherwise. With no modes above $N/2$, the same argument gives

$$a_0=\frac1N\sum_k\delta_k,\qquad C_n=\frac2N\sum_k\delta_ke^{in\theta_k}\quad(1\le n<N/2).$$

At $n=N/2=4$ the cosine alternates between $+1$ and $-1$, so its square averages to one instead of one half, and the prefactor becomes $1/N$. The sine vanishes at all eight points, so $b_4$ is not measured.

The deviations sum to 3.2 nm, hence $a_0=3.2/8=0.40$ nm. For mode 1, with $\cos45^\circ=0.7071$, the sums in nm are

$$\sum\delta_k\cos\theta_k=1.8-0.2+0.7071\,(0.3-0.6+0.5+0.8)=2.307,$$

$$\sum\delta_k\sin\theta_k=0.4+0.4+0.7071\,(0.3+0.6+0.5-0.8)=1.224.$$

For mode 2, the cosine is $1,0,-1,0,1,0,-1,0$ and the sine is $0,1,0,-1,0,1,0,-1$:

$$\sum\delta_k\cos2\theta_k=1.8-0.4+0.2+0.4=2.0,$$

$$\sum\delta_k\sin2\theta_k=0.3-0.6-0.5-0.8=-1.6.$$

Multiplication by $2/8$ gives $a_1=0.577$, $b_1=0.306$, $a_2=0.500$ and $b_2=-0.400$ nm. The magnitudes are $c_1=0.653$ nm and $c_2=0.640$ nm.

### Mode 0: size

If only $a_0$ is present, $r=R+a_0$ at every angle. This is a circle of radius $R+a_0$, with no approximation.

With other modes present, write $r=\rho+\eta$, where $\rho=R+a_0$ and $\eta$ has zero mean. The area is

$$A=\frac12\int_0^{2\pi}r^2d\theta=\pi\rho^2+\rho\int_0^{2\pi}\eta\,d\theta+\frac12\int_0^{2\pi}\eta^2d\theta.$$

The middle term vanishes. In the last one, products of different modes integrate to zero, and each mode contributes $\pi c_n^2$ to the integral, before the factor one half. Therefore

$$A=\pi(R+a_0)^2+\frac{\pi}{2}\sum_{n\ge1}c_n^2. \tag{2}$$

The first-order change of area is $2\pi Ra_0$. The other modes enter through their squares, which are positive: at fixed mean radius, roughness slightly enlarges the area.

### Mode 1: position

Move a circle of radius $R$ by a distance $d$ in the direction $\alpha$, and let $\psi=\theta-\alpha$. A point at distance $r$ along the ray lies on the moved circle if its distance from the new centre is $R$:

$$r^2-2rd\cos\psi+d^2=R^2.$$

The positive root is

$$r=d\cos\psi+\sqrt{R^2-d^2\sin^2\psi}
=R+d\cos\psi-\frac{d^2\sin^2\psi}{2R}+\dots \tag{3}$$

The linear term is $d\cos\alpha\cos\theta+d\sin\alpha\sin\theta$. It is mode 1 with $a_1=d\cos\alpha$ and $b_1=d\sin\alpha$. To first order, then, mode 1 is a displacement by the vector $(a_1,b_1)$. The edge moves outward on one side and inward on the other, and the diameter through the design centre keeps its length.

The centroid confirms this with the other modes present. In complex form,

$$X=x_c+iy_c=\frac1A\int_0^{2\pi}\!\!\int_0^{r(\theta)}s\,e^{i\theta}\,s\,ds\,d\theta=\frac1{3A}\int_0^{2\pi}r^3e^{i\theta}d\theta.$$

Insert $r^3=R^3+3R^2\delta+\dots$ The constant integrates to zero and equation (1) gives the next term. Since the numerator is already first order, $A$ may be replaced by $\pi R^2$:

$$X=\frac{3R^2\,\pi C_1}{3\pi R^2}=C_1=a_1+ib_1.$$

Mode 1 depends on the origin. If the origin is moved by a small vector, written as the complex number $s$, the hole appears displaced by $-s$, and $C_1$ becomes $C_1-s$ to first order. The placement error therefore cannot be found from an image without a reference for the design centre.

### Mode 2: ellipse

Take an ellipse with semi-axes $R+c$ and $R-c$, and measure $\psi$ from its long axis. Its equation is

$$r^2\left[\frac{\cos^2\psi}{(R+c)^2}+\frac{\sin^2\psi}{(R-c)^2}\right]=1.$$

Over the common denominator $(R^2-c^2)^2$, the numerator in the bracket is

$$(R-c)^2\cos^2\psi+(R+c)^2\sin^2\psi=R^2+c^2-2Rc\cos2\psi,$$

because $\cos^2\psi-\sin^2\psi=\cos2\psi$. Let $e=c/R$ and $q=\cos2\psi$. Then

$$r=R(1-e^2)\,(1+e^2-2eq)^{-1/2}.$$

Use $(1+u)^{-1/2}=1-\frac12u+\frac38u^2+\dots$ with $u=e^2-2eq$, and keep terms up to $e^2$:

$$\frac rR=(1-e^2)\left(1+eq-\tfrac12e^2+\tfrac32e^2q^2\right)=1+eq-\tfrac32e^2(1-q^2)+\dots$$

Restoring the symbols gives

$$r=R+c\cos2\psi-\frac{3c^2}{2R}\sin^22\psi+\dots \tag{4}$$

The linear term is mode 2. To identify the axes, write $a_2\cos2\theta+b_2\sin2\theta=c_2\cos2(\theta-\varphi)$. Comparison gives $c=c_2$ and

$$\varphi=\tfrac12\,\mathrm{atan2}(b_2,a_2).$$

The factor one half appears because an ellipse returns to itself after half a turn.

The agreement is limited to small $c_2$. With mode 2 alone, at the narrowest point $r=R-c_2$, $r'=0$ and $r''=4c_2$. The sign of the curvature there is that of $r(r-r'')$, hence of $R-5c_2$. For $c_2>R/5$, or 2.4 nm here, the edge bends inward and the hole has a waist, which no ellipse has.

### Second moments and higher modes

Let $M_{xx}$, $M_{yy}$ and $M_{xy}$ be the second moments about the centroid, divided by the area. Since $(x+iy)^2=x^2-y^2+2ixy$,

$$M_{xx}-M_{yy}+2iM_{xy}=\frac1{4A}\int_0^{2\pi}r^4e^{2i\theta}d\theta-X^2.$$

The term $X^2$ is second order. With $r^4=R^4+4R^3\delta+\dots$ and equation (1),

$$M_{xx}-M_{yy}+2iM_{xy}=\frac{4R^3\,\pi C_2}{4\pi R^2}=RC_2. \tag{5}$$

This agrees with the ellipse. In a unit disk the mean of $x^2$ is half the mean of $s^2$, which is $\frac12\cdot\frac12=\frac14$. Stretching the disk gives principal moments equal to one quarter of the squared semi-axes. Their difference is $[(R+c_2)^2-(R-c_2)^2]/4=Rc_2$.

The sum of the moments follows in the same way:

$$M_{xx}+M_{yy}=\frac{1}{4A}\int_0^{2\pi}r^4d\theta-|X|^2=\frac{R^2}{2}+Ra_0$$

to first order, since the integral contributes $\frac12R^2(1+4a_0/R)$ and division by the changed area removes $2a_0/R$ from the bracket. It depends on mode 0 alone.

This answers (c). At first order the area selects mode 0, the centroid mode 1, and the second moments modes 0 and 2. Modes with $n\ge3$ change the outline but none of these measures.

### All three modes together

The edge of a displaced, tilted ellipse is a smooth function of $a_0$, $(a_1,b_1)$ and $(a_2,b_2)$ near the circle. The tilt causes no difficulty at $c_2=0$, because it enters through $c_2\cos2\psi=a_2\cos2\theta+b_2\sin2\theta$. The linear part of a smooth function is the sum of its separate linear parts. To first order, modes 0, 1 and 2 together are therefore an ellipse centred at $(a_1,b_1)$, with semi-axes $R+a_0\pm c_2$ and its long axis at $\varphi$.

For the given hole:

- The mean radius is 12.40 nm and the mean diameter **24.8 nm**, 0.8 nm above design. The area grows by $2\pi(12.0)(0.40)=30.2$ nm².
- The displacement is **0.65 nm**, directed at $28^\circ$.
- The semi-axes are $12.40\pm0.64$, or **13.04 and 11.76 nm**. The long axis lies at $\frac12\,\mathrm{atan2}(-0.4,0.5)=-19.3^\circ$. The long and short diameters differ by 2.56 nm.

## Comparison

### How the roughness is shared

The mean square over the eight points is the sum of the contributions of the modes. Modes 1 to 3 carry a factor one half, while modes 0 and 4 do not. With $c_3=0.242$ nm and $a_4=0.100$ nm,

$$\varepsilon^2=a_0^2+\tfrac12(c_1^2+c_2^2+c_3^2)+a_4^2$$

$$=0.160+0.213+0.205+0.029+0.010=0.617\ \text{nm}^2.$$

This is the square of the estimated 0.8 nm. The scaling estimate had the right order for each change, but growth takes only about a quarter of the mean square. That is why the area grows by 30 nm² and not by 60 nm².

### Errors of the first-order description

For comparison, a smooth curve with modes 0 to 4 was drawn through the eight points, with $b_4$ set to zero. Its area, centroid and second moments were found numerically from a fine polygon. The equivalent semi-axes are those of an ellipse with the same second moments.

| Quantity | First order | Contour |
|---|---|---|
| Area change (nm²) | 30.2 | 32.1 |
| Centroid (nm) | (0.577, 0.306) | (0.604, 0.279) |
| Semi-axes (nm) | 13.04, 11.76 | 13.10, 11.78 |
| Long axis (deg) | −19.3 | −19.6 |

Equation (2) accounts for the missing area: $\pi a_0^2=0.50$ nm² and $\frac{\pi}{2}\sum c_n^2=1.42$ nm² add up to 1.92 nm². The centroid is wrong by 0.038 nm, about 6% of the displacement. Both this and the errors of the semi-axes agree in order with $\varepsilon^2/R\approx0.05$ nm.

The angle behaves differently. An error of order $\varepsilon^2/R$ in $C_2$ turns the axis by up to about $\varepsilon^2/(2Rc_2)$, which is first order in the roughness. Here that estimate is 0.04 rad, or about $2^\circ$, whereas the actual error is $0.23^\circ$. In this hole the error in $C_2$ mostly lengthens it: half the difference of the semi-axes rises from 0.640 to 0.658 nm, while the rotation corresponds to a change of only about 0.005 nm. These digits depend on the choice $b_4=0$, because mode 4 couples to mode 2 at second order. With $b_4=\pm0.1$ nm, which fits the eight points equally well, the angle error lies between $0.15^\circ$ and $0.31^\circ$ and the semi-axes move by up to 0.009 nm. The centroid moves by about 0.002 nm, so its error lies between 0.036 and 0.040 nm.

These powers were tested by scaling all amplitudes to 4% and then 2% of their given values. The errors of the centroid, the mode-2 vector and the mean semi-axis fell by factors within half a percent of four, and the angle error fell by 2.00.

### The largest error along the edge

The ellipse with the first-order parameters can also be compared, ray by ray, with the sum of modes 0 to 2. The largest difference is 0.134 nm. This is the second-order error alone. Against the measured edge the ellipse also lacks modes 3 and 4, which for $b_4=0$ are together bounded by $c_3+a_4=0.34$ nm: at $\theta=0$ it misses the measured radius by 0.33 nm. Between the measured rays the miss depends on $b_4$; its largest value is 0.33 nm for $b_4=0$ and 0.36 or 0.38 nm for $b_4=+0.1$ or $-0.1$ nm. With $\rho=12.4$ nm in place of $R$ in equations (3) and (4), the displaced circle by itself differs from its linear form by at most 0.017 nm, and the ellipse by at most 0.050 nm. The rest comes from a product of modes 1 and 2.

To see this, let $f(\theta)$ be the edge of the centred ellipse. A displacement with component $d_t$ across the ray brings to that ray a piece of edge from the angle $\theta-d_t/\rho$. This changes the radius by $-f'(\theta)d_t/\rho$. Since $|f'|\le2c_2$ to first order and $|d_t|\le c_1$, the change is at most

$$\frac{2c_1c_2}{\rho}=\frac{2(0.653)(0.640)}{12.4}\ \text{nm}=0.067\ \text{nm}.$$

The three maxima sum to 0.134 nm. They nearly coincide because the displacement points $47^\circ$ away from the long axis, close to $45^\circ$. Near $\theta=-63^\circ$ all three terms are negative and close to their greatest size. For a general mode $n$ the slope is up to $nc_n$, so the cross term with the displacement is at most about $nc_1c_n/R$. It is small against the displacement if $nc_n\ll R$, but small against mode $n$ itself only if $nc_1\ll R$. For $n=20$, $c_1=0.65$ nm and $c_n=0.02$ nm the ray-by-ray error is 0.021 nm, as large as the mode, although $nc_n/R$ is only 0.03.

### The real hole

A diameter of 24 nm and edge deviations of order a nanometre are roughly in the regime of contact holes printed with extreme-ultraviolet light in chemically amplified resist. Eight edge points are few for an image of such a hole, and this has a cost. At these points $\cos6\theta_k=\cos2\theta_k$, so an amplitude $a_6=0.1$ nm adds the full 0.1 nm to $a_2$. Since $\sin6\theta_k=-\sin2\theta_k$, an amplitude $b_6$ is subtracted from $b_2$. In the same way $a_7$ is added to $a_1$ and $a_8$ to $a_0$. With 9, 10 or 11 rays mode 6 leaves mode 2 but is read as mode 3, 4 or 5; measuring both of its amplitudes takes more than 12 rays.

Edge detection also adds noise. Suppose that it is independent from point to point, with standard deviation $\sigma=0.3$ nm. The mean has standard deviation $\sigma/\sqrt8=0.11$ nm. For $a_1,b_1,a_2,b_2$ the variance is $(2/N)^2\sigma^2\cdot N/2=2\sigma^2/N$, giving 0.15 nm. This exceeds the second-order errors of the centroid and semi-axes. It makes the long-axis angle uncertain by about $0.15/(2\times0.64)=0.12$ rad, or $7^\circ$, so the decimals in the angle serve only to compare the calculations.

An image scale 1% too large along $x$ turns a perfect circle into an ellipse with semi-axes $1.01R$ and $R$. Half their difference is a false $a_2$ of 0.06 nm, and the mean radius rises by the same amount.

The largest of the effects sized here is the slope of the resist wall. In a film 30 nm thick, a wall tilted by $2^\circ$ from the vertical changes the radius by $30\tan2^\circ=1.05$ nm between top and bottom. This is more than twice the measured $a_0$. If the tilt is the same all round, it alters mode 0 from one height to another and leaves modes 1 and 2 unchanged to first order in the roughness; here they move by about 0.005 nm or less. A statement that the hole is 0.8 nm too wide therefore needs the height at which the edge was taken. The numerical output below lists the main values used.

## Computed values

```
Design radius: 12.0 nm; design diameter: 24.0 nm
Angle 0 deg: radius 13.8 nm, deviation +1.8 nm
Angle 45 deg: radius 12.3 nm, deviation +0.3 nm
Angle 90 deg: radius 12.4 nm, deviation +0.4 nm
Angle 135 deg: radius 12.6 nm, deviation +0.6 nm
Angle 180 deg: radius 12.2 nm, deviation +0.2 nm
Angle 225 deg: radius 11.5 nm, deviation -0.5 nm
Angle 270 deg: radius 11.6 nm, deviation -0.4 nm
Angle 315 deg: radius 12.8 nm, deviation +0.8 nm
Sum of deviations: 3.2 nm
Mode 1 cosine sum +2.307, sine sum +1.224 nm
Mode 2 cosine sum +2.000, sine sum -1.600 nm
a0: +0.400 nm
a1: +0.577 nm; b1: +0.306 nm; c1: 0.653 nm
a2: +0.500 nm; b2: -0.400 nm; c2: 0.640 nm
a3: +0.223 nm; b3: -0.094 nm; c3: 0.242 nm
a4: +0.100 nm (b4 unseen, set to zero)
Mean radius: 12.400 nm; mean diameter: 24.800 nm
Displacement: 0.653 nm at 27.95 deg
First-order semi-axes: 13.040 and 11.760 nm
First-order axis difference (full diameters): 2.561 nm
First-order long-axis angle: -19.33 deg
RMS roughness in modes 3 and 4: 0.185 nm
Design area: 452.39 nm2
First-order area change: 30.16 nm2
Contour area: 484.47 nm2; change 32.08 nm2
Contour centroid: (0.604, 0.279) nm
Contour equivalent semi-axes: 13.098 and 11.782 nm
Contour long-axis angle: -19.56 deg
Centroid error of first order: 0.038 nm
Long-axis angle error: 0.23 deg
Largest edge error, displaced circle: 0.017 nm
Largest edge error, ellipse: 0.050 nm
Largest edge error, modes 0-2 together: 0.134 nm
Mode 1 left after moving origin: 0.034 nm
Error ratios on halving roughness: 4.00, 3.99, 4.01, 4.00, 4.00
Angle-error ratio on halving: 2.00
Mode 6 of 0.1 nm adds to a2: 0.100 nm
Assumed edge noise per point: 0.3 nm
Noise in a0: 0.106 nm; in a1,b1,a2,b2: 0.150 nm
Image x-scale excess: 1.0 percent
False a0: 0.060 nm; false a2: 0.060 nm
Resist thickness: 30 nm; wall tilt from vertical: 2 deg
Radius change from top to bottom: 1.05 nm
```
